Inferring mass and insulator capacitance from ballistic data

Problem

A single-valley GaN sheet is fully controlled by its gate. Two kinds of data are given: its saturation current, and its gate capacitance with source and drain at the same potential. The values are made for this exercise, as a zero-temperature ballistic calculation would yield them, and are rounded. The current J is per unit sheet width, and the capacitance is per unit sheet area.

Saturation current at a drain voltage of 0.5 V:

Gate voltage V₁ = 0.45 V: J₁ = 1100 A/m
Gate voltage V₂ = 0.55 V: J₂ = 2010 A/m
Gate voltage V₃ = 0.65 V: J₃ = 3090 A/m
Gate voltage V₄ = 0.75 V: J₄ = 4340 A/m

Equilibrium gate capacitance above threshold: C_eq = 0.0415 F/m²

Each current has an independent relative standard error s_J = 0.5 %, and C_eq has an independent relative standard error s_C = 1 %. Both include rounding. The gate voltages are free of error.

Find the threshold voltage V_T, the effective mass m and the insulator capacitance C, with their standard errors. Then decide whether a slightly lighter or a slightly heavier mass would raise the current at fixed C and fixed overdrive.

Model and conventions

One isotropic parabolic subband is occupied, with valley degeneracy g and twofold spin degeneracy; here g = 1. Transport is ballistic and the temperature is zero. The elementary charge q is positive, and J denotes the magnitude of the current. At the top of the source-side barrier, ε is the source Fermi energy minus the subband edge. Threshold is the gate voltage at which ε = 0, and V = V_G − V_T is the overdrive. The gate alone sets the barrier charge, through a capacitance C that depends on neither m nor V:

qn = C(V − ε/q).   (1)

In equilibrium all states up to ε are filled, so n = gmε/(πħ²). The equilibrium quantum capacitance and its ratio to C are

C_Q = q² dn/dε = gq²m/(πħ²),   r = C_Q/C.   (2)

Inserting qn = C_Q ε/q into (1) and differentiating the charge with respect to V gives

C_eq = C C_Q/(C + C_Q) = C_Q/(1 + r).   (3)

In saturation the drain Fermi level lies below the subband edge at the barrier top. The source then fills the half of the Fermi disc that moves toward the drain, and the other half is empty. The density is half its equilibrium value at the same ε, so qn = C_Q ε/(2q), and (1) gives

ε = qV/(1 + r/2).   (4)

The current is the integral of the forward velocity over the filled half disc. With k_F = √(2mε)/ħ,

J = q · 2g/(2π)² · ∫₀^{k_F} k dk ∫_{−π/2}^{π/2} dθ (ħk/m) cos θ
  = gqħk_F³/(3π²m)
  = [2√2 gq√m/(3π²ħ²)] ε^{3/2}.   (5)

The optimum mass

At fixed C and V, equation (2) makes r proportional to m. Equations (4) and (5) then give

J ∝ √r/(1 + r/2)^{3/2},
d ln J/d ln m = (1 − r)/(2 + r).   (6)

The derivative is positive for r < 1 and negative for r > 1. The current therefore has a single maximum at r = 1, which is C_Q = C, or

m_opt = πħ²C/(gq²).   (7)

The capacitance that equals C is the equilibrium one. In saturation the occupied half disc contributes C_Q/2, which at the optimum is C/2. Equation (4) then gives ε = 2qV/3, and (1) gives qn = CV/3. At fixed C and V, (1) and (4) give qn = CVr/(2 + r), which grows with m, while the mean velocity J/(qn) ∝ √(ε/m) falls. Below the optimum, a smaller mass lowers the charge by more than the added velocity makes up for; above it, a larger mass lowers the velocity by more than the added charge makes up for.

Equation (7) also gives r = m/m_opt. Finding r from the data thus answers the last question of the problem.

Step 1: threshold and current scale

By (4) and (5), J is proportional to V^{3/2}. Choose the reference current J₀ = 1000 A/m and let V₀ be the overdrive at which J = J₀. The variable y = (J/J₀)^{2/3} is then linear in gate voltage:

y = (V_G − V_T)/V₀.   (8)

Let V̄ and ȳ be the means over the four readings. The unweighted least-squares line has

w_i = (V_i − V̄)/Σ_j(V_j − V̄)²,
1/V₀ = Σ_i w_i y_i,
V_T = V̄ − ȳV₀.   (9)

The data give V₀ = 0.1882 V and V_T = 0.250 V. Every measured current lies within s_J of the fitted curve.

Step 2: the ratio r

Equations (2) and (3) express the mass through C_eq and r:

m = πħ²C_eq(1 + r)/(gq²).   (10)

Square (5), insert (4) and (10), and set J = J₀ at V = V₀. The result is

8(1 + r)/(2 + r)³ = P,
P = 9π³ħ²J₀²/(8g C_eq q³V₀³).   (11)

The logarithmic derivative of the left side of (11) is

1/(1 + r) − 3/(2 + r) = −(1 + 2r)/[(1 + r)(2 + r)],   (12)

which is negative for r ≥ 0. The left side falls steadily from 1 at r = 0 to 0 at large r, so each P between 0 and 1 belongs to one r. The data give P = 0.3411, and the root is r = 2.23.

Step 3: mass and capacitance

Equation (10) gives m, and (2) and (3) give C = C_eq(1 + r)/r:

m = 0.200 electron masses,
C = 0.0601 F/m².

This mass belongs to the invented data and is not a measured property of GaN.

The saturation premise can now be checked. At the highest gate voltage, (4) gives ε = 0.236 eV. This is smaller than q times the drain voltage, so the drain Fermi level lies below the subband edge at the barrier top, as (4) and (5) require.

How the errors carry through

All errors are taken to first order. An error δJ_i changes y_i by (2/3)y_i δJ_i/J_i. By (9), the relative standard error of V₀ is therefore

s_V = (2s_J/3) V₀ √(Σ_i w_i²y_i²).   (13)

Differentiating V_T in (9) gives ∂V_T/∂y_i = −V₀[1/4 − w_i(V̄ − V_T)], hence

σ(V_T) = (2s_J/3) V₀ √{Σ_i y_i²[1/4 − w_i(V̄ − V_T)]²}.   (14)

The values are s_V = 0.56 % and σ(V_T) = 1.7 mV.

Write δc = δC_eq/C_eq and δv = δV₀/V₀. From (11), δP/P = −δc − 3δv. Dividing by the logarithmic derivative (12) gives

δr = [(1 + r)(2 + r)/(1 + 2r)] (δc + 3δv).   (15)

With M = (2 + r)/(1 + 2r), the relations for m and C then yield

δm/m = (1 + M)δc + 3Mδv,   (16)
δC/C = (1 − M/r)δc − (3M/r)δv,   (17)
δr/r = M[(1 + r)/r](δc + 3δv).   (18)

The errors δc and δv are independent because they come from separate readings. The relative standard errors are therefore

s_m = √{[(1 + M)s_C]² + (3Ms_V)²},   (19)
s_ins = √{[(1 − M/r)s_C]² + (3Ms_V/r)²},   (20)
s_r = M[(1 + r)/r] √(s_C² + 9s_V²).   (21)

Here s_ins belongs to C. The errors of m and C both contain δc and δv, so they are not independent. Equation (18) is the difference of (16) and (17), taken before squaring, and thus accounts for their correlation.

For these data M = 0.774, and the errors are

s_m = 2.2 %,
s_ins = 0.88 %,
s_r = 2.2 %.

Result

V_T = 0.250 ± 0.002 V
m = (0.200 ± 0.004) electron masses
C = 0.0601 ± 0.0005 F/m²
r = 2.23 ± 0.05

The ratio r exceeds 1 by more than ten standard errors. The mass is therefore above the optimum, and a slightly lighter mass would raise the current at the same C and overdrive. By (7) the optimum is m_opt = 0.0898 electron masses. Its relative error is that of C, because m_opt is proportional to C.

The size of the possible gain follows from (6), normalised to its value at r = 1:

J/J_peak = √r [3/(2 + r)]^{3/2}.   (22)

This ratio is 0.892, with a standard error |(1 − r)/(2 + r)| s_r J/J_peak = 0.006. Replacing m by m_opt would multiply the current by 1.12.

Why the capacitance reading is needed

Suppose that C were known independently and that the mass were sought from the current alone. Equation (6) would then give

δm/m = [(2 + r)/(1 − r)] δJ/J.   (23)

The coefficient diverges at the optimum, where the current is stationary in m. There are also two masses for each current below the peak, one on each side of m_opt. With the inferred C, the second solution obeys

r′/(2 + r′)³ = r/(2 + r)³,   r′ < 1.   (24)

It has r′ = 0.414 and a mass of 0.0372 electron masses. Both masses give the same saturation current at every overdrive for which the saturation premise holds. Equation (3) separates them: the lighter mass would give C_eq = 0.0176 F/m², which lies more than ten standard errors below the reading.

With C_eq included, the coefficients in (16) stay finite at the optimum. There M = 1, and δm/m = 2δc + 3δv. The joint data therefore determine the mass even where the current alone loses its first-order sensitivity to it.